# The Kohn–Sham energy: first variation and orthonormality constraints on the orbitals: a program that tests the result

The molecular numbers use the small basis 6-31G, so they illustrate the point and are not converged values.

```python
# Result under test (Hartree atomic units, closed shell, M doubly occupied orbitals):
# E[phi] = sum_i f_i <phi_i|-lap/2|phi_i> + int v n + E_H + E_xc + E_nn, n = sum f_i|phi_i|^2.
# For f_i = 2, stationarity under orthonormality gives h phi_i = sum_j phi_j eps_ji with
# eps Hermitian; phi -> phi U (U unitary) keeps n, h, E and sends eps -> U^+ eps U, so the
# canonical form h phi_i = eps_i phi_i exists. At a minimum whose
# occupied space has a real basis, the lowest levels are filled.
# Symbols: C orbital coefficients (basis x M), S overlap, T kinetic, V nuclear, F matrix of h,
# X coefficients in the symmetrically orthogonalized basis. System: LiH, LDA, 6-31G.
import itertools
import numpy as np
from scipy.linalg import eigh, expm
from scipy.optimize import minimize
from scipy.constants import physical_constants
from pyscf import gto, dft
from pyscf.scf import hf
hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(7)
R, XC, M = 3.0, 'LDA,VWN', 2
mol = gto.M(atom=[['Li', (0, 0, 0)], ['H', (0, 0, R)]], unit='Bohr', basis='6-31g', verbose=0)
mf = dft.RKS(mol)
mf.xc, mf.small_rho_cutoff, mf.conv_tol, mf.conv_tol_grad = XC, 0.0, 1e-11, 1e-7
mf.grids.level = 2
E_scf = mf.kernel()          # independent reference: standard self-consistent field
assert mf.converged
w = mf.grids.weights
ao2 = dft.numint.eval_ao(mol, mf.grids.coords, deriv=2)
ao = np.ascontiguousarray(ao2[0])
nb = mol.nao
S, T, V = mol.intor('int1e_ovlp'), mol.intor('int1e_kin'), mol.intor('int1e_nuc')
eri = mol.intor('int2e').reshape(nb * nb, nb * nb)
Enn = mol.energy_nuc()
sv, sU = np.linalg.eigh(S)
Sih, Sh = (sU / np.sqrt(sv)) @ sU.T, (sU * np.sqrt(sv)) @ sU.T
f2 = np.array([2.0, 2.0])
dag = lambda A: A.conj().T
crand = lambda *s: rng.normal(size=s) + 1j * rng.normal(size=s)

def density(C, f=f2):
    return ((ao @ C.real) ** 2 + (ao @ C.imag) ** 2) @ f

def terms(C, f=f2):          # kinetic, external, Hartree, xc energies from definitions
    n = density(C, f)
    d = ((C * f) @ dag(C)).real.ravel()
    exc = dft.libxc.eval_xc(XC, n, spin=0, deriv=0)[0]
    one = lambda A: float(np.einsum('mi,mi,i->', C.conj(), A @ C, f).real)
    return np.array([one(T), one(V), 0.5 * d @ eri @ d, np.sum(w * n * exc)])

def energy(C, f=f2):
    return terms(C, f).sum() + Enn

def operators(C, f=f2):      # matrices of -lap/2, v, v_H, v_xc
    d = ((C * f) @ dag(C)).real.ravel()
    vxc = dft.libxc.eval_xc(XC, density(C, f), spin=0, deriv=1)[1][0]
    return [T, V, (eri @ d).reshape(nb, nb), ao.T @ (ao * (w * vxc)[:, None])]

def fock(C, f=f2):
    return sum(operators(C, f))

def orth(X):
    e, u = np.linalg.eigh(dag(X) @ X)
    return X @ ((u / np.sqrt(e)) @ dag(u))

pack = lambda A: np.concatenate([A.real.ravel(), A.imag.ravel()])
unpack = lambda x: (x[:nb * M] + 1j * x[nb * M:]).reshape(nb, M)

def fd_grad(func, C, step=2e-5):
    x, out = pack(C), []
    for k in range(x.size):
        dx = np.zeros(x.size)
        dx[k] = step
        out.append((func(unpack(x + dx)) - func(unpack(x - dx))) / (2 * step))
    return np.array(out)

def residual(X):
    Fo = Sih @ fock(Sih @ X) @ Sih
    return Fo @ X - X @ (dag(X) @ Fo @ X)

def descend(X, mask=1.0):    # fixed-step steepest descent on the orthonormal sets
    for _ in range(1500):
        r = residual(X) * mask
        if np.abs(r).max() < 1e-8:
            return X
        X = orth(X - 0.3 * r)
    raise AssertionError('descent did not converge')

print(f'LiH, LDA (Slater, VWN5), 6-31G, R = {R:.1f} bohr')
print(f'basis functions {nb}, grid points {int(np.sum(w != 0))}, M = {M}')

# first variation, term by term, at arbitrary non-orthonormal orbitals
core = eigh(T + V, S)[1]
Cr, dC, t = core[:, :M] + 0.1 * crand(nb, M), crand(nb, M), 1e-5
fd = (terms(Cr + t * dC) - terms(Cr - t * dC)) / (2 * t)
an = np.array([4 * np.trace(dag(dC) @ A @ Cr).real for A in operators(Cr)])
assert np.abs(fd - an).max() < 1e-5 and np.abs(an).min() > 1e-3
for name, a, b in zip(['kinetic', 'external', 'Hartree', 'xc'], fd, an):
    print(f'variation {name}: finite diff {a:.6f}, formula {b:.6f} Ha')

# direct minimization, no diagonalization of h
U0 = expm(0.6 * np.array([[0, -np.exp(-0.9j)], [np.exp(0.9j), 0]]))
X0 = orth(Sh @ core[:, :M] @ U0 + 0.1 * crand(nb, M))

def objective(x):
    Y = unpack(x)
    Q = orth(Y)
    Fo = Sih @ fock(Sih @ Q) @ Sih
    FY = Fo @ Y
    g = 4 * (FY - Q @ (dag(Q) @ FY)) @ np.linalg.inv(dag(Y) @ Y)
    return energy(Sih @ Q), pack(g)

res = minimize(objective, pack(X0), jac=True, method='BFGS', options={'gtol': 1e-6})
X = descend(orth(unpack(res.x)))
C = Sih @ X
E = energy(C)
assert E < res.fun + 1e-10 and abs(E - E_scf) < 1e-7
assert np.abs(residual(X0)).max() > 1e-2
print(f'start: E = {energy(Sih @ X0):.6f} Ha, max residual {np.abs(residual(X0)).max():.3f} Ha')
print(f'minimum: E = {E:.6f} Ha = {E * EV:.3f} eV, residual {np.abs(residual(X)).max():.0e} Ha')
print(f'reference SCF: E = {E_scf:.6f} Ha')
nel = np.sum(w * density(C))
assert abs(nel - 4) < 1e-3
print(f'electrons on grid {nel:.5f}')
parts = terms(C)
for name, a in zip(['T_s', 'E_ext', 'E_H', 'E_xc', 'E_nn'], list(parts) + [Enn]):
    print(f'{name} = {a:.6f} Ha')

# multipliers from the finite-difference gradient, as a free complex matrix
def fit_multipliers(Cm):
    g = fd_grad(energy, Cm)
    L = np.linalg.lstsq(S @ Cm, unpack(g) / 4, rcond=None)[0]
    assert np.abs(S @ Cm @ L - unpack(g) / 4).max() < 5e-6
    return L, g

F = fock(C)
eps = dag(C) @ F @ C
L, g = fit_multipliers(C)
assert np.abs(L - dag(L)).max() < 5e-6 and np.abs(L - eps).max() < 5e-6
assert abs(L[1, 0].imag) > 0.01 and abs(L[1, 0]) > 0.05
for i, j in [(0, 0), (1, 1), (0, 1), (1, 0)]:
    print(f'fitted eps_{i+1}{j+1} = {L[i, j].real:.6f} {L[i, j].imag:+.6f} i Ha')
print(f'max |eps - eps^+| of fit {np.abs(L - dag(L)).max():.0e} Ha')

def constraints(Cm):
    s = dag(Cm) @ S @ Cm
    return np.array([s[0, 0].real, s[1, 1].real, s[0, 1].real, s[0, 1].imag])

Gc = fd_grad(constraints, C)
mu = np.linalg.lstsq(Gc, g, rcond=None)[0]
mu_f = [2 * eps[0, 0].real, 2 * eps[1, 1].real, 4 * eps[1, 0].real, -4 * eps[1, 0].imag]
assert np.abs(Gc @ mu - g).max() < 2e-5 and np.abs(mu - mu_f).max() < 2e-5
print('real multipliers ' + ', '.join(f'{m:.6f}' for m in mu) + ' Ha')

# Hermiticity of the kinetic operator by quadrature; tolerance is the grid error at the Li core
psi, lap = ao @ C, (ao2[4] + ao2[7] + ao2[9]) @ C
K = -0.5 * dag(psi * w[:, None]) @ lap
Kg = sum(0.5 * dag((ao2[k] @ C) * w[:, None]) @ (ao2[k] @ C) for k in (1, 2, 3))
assert np.abs(K - dag(K)).max() < 2e-3 and np.abs(K - Kg).max() < 2e-3
assert np.abs(K - dag(C) @ T @ C).max() < 2e-3
print(f'quadrature <1|t|2> = {K[0,1]:.3f}, <2|t|1> = {K[1,0]:.3f} Ha')

# unitary invariance, with a non-unitary control
B = crand(M, M)
A = B - dag(B)
Ur = expm(A)
assert np.abs(density(C @ Ur) - density(C)).max() < 1e-10
assert np.abs(terms(C @ Ur) - parts).max() < 1e-10 and np.abs(fock(C @ Ur) - F).max() < 1e-10
shear = energy(C @ np.array([[1, 0.2], [0, 1]])) - E
assert abs(shear) > 1e-2
print(f'energy change: unitary {abs(energy(C @ Ur) - E):.0e} Ha, shear 0.2 {shear:.4f} Ha')

# explicit four-electron determinant: density matrix, kinetic energy, phase
def slater(Xm):
    Y = np.zeros((2 * nb, 4), complex)
    Y[:nb, :2], Y[nb:, 2:] = Xm, Xm
    P = 0
    for p in itertools.permutations(range(4)):
        sg = round(np.linalg.det(np.eye(4)[list(p)]))
        P = P + sg * np.einsum('a,b,c,d->abcd', *[Y[:, k] for k in p])
    return P / np.sqrt(24)

Psi = slater(X)
gam = 4 * Psi.reshape(2 * nb, -1) @ dag(Psi.reshape(2 * nb, -1))
gam = Sih @ (gam[:nb, :nb] + gam[nb:, nb:]) @ Sih
assert abs(np.vdot(Psi, Psi) - 1) < 1e-10 and abs(np.trace(gam @ T) - parts[0]) < 1e-9
assert np.abs(np.einsum('pm,pm->p', ao @ gam, ao) - density(C)).max() < 1e-9
assert np.abs(slater(X @ Ur) - np.linalg.det(Ur) ** 2 * Psi).max() < 1e-10

# canonical form from the 2x2 formulas applied to the fitted matrix
a, d, b, al = L[0, 0].real, L[1, 1].real, abs(L[1, 0]), np.angle(L[1, 0])
th = 0.5 * np.arctan2(2 * b, d - a)
c, s, ph = np.cos(th), np.sin(th), np.exp(1j * al)
U = np.array([[c, s], [-s * ph, c * ph]])
mean, half = (a + d) / 2, (d - a) / 2
root = np.hypot(half, b)
ev = np.array([mean - root, mean + root])
Cc = C @ U
assert np.abs(ev - mf.mo_energy[:M]).max() < 5e-6
assert np.abs(F @ Cc - S @ Cc * ev).max() < 1e-5
Lc = fit_multipliers(Cc)[0]
assert np.abs(Lc - np.diag(ev)).max() < 1e-5 and np.abs(Lc - dag(U) @ L @ U).max() < 1e-5
print(f'|eps_21| = {b:.6f} Ha, alpha = {al:.5f} rad, theta = {th:.5f} rad')
print(f'cos theta = {c:.5f}, sin theta = {s:.5f}')
print(f'mean {mean:.6f}, half-difference {half:.6f}, root {root:.6f} Ha')
for i in range(M):
    print(f'eps_{i+1} = {ev[i]:.6f} Ha = {ev[i]*EV:.3f} eV, SCF {mf.mo_energy[i]:.6f} Ha')
print(f'refit at rotated orbitals: |off-diagonal| {abs(Lc[1, 0]):.0e} Ha')
t0, t1 = np.diag(dag(C) @ T @ C).real, np.diag(dag(Cc) @ T @ Cc).real
assert abs(t0.sum() - t1.sum()) < 1e-10 and abs(t0[0] - t1[0]) > 1e-2
print(f'orbital kinetic before {t0[0]:.6f}, {t0[1]:.6f}, sum {t0.sum():.6f} Ha')
print(f'orbital kinetic after {t1[0]:.6f}, {t1[1]:.6f}, sum {t1.sum():.6f} Ha')

# total energy from the trace
vxn = 2 * np.trace(dag(C) @ operators(C)[3] @ C).real
E_tr = 2 * (a + d) - parts[2] + parts[3] - vxn + Enn
assert abs(E_tr - E_scf) < 1e-5
print(f'2 Tr eps = {2*(a+d):.6f} Ha, int v_xc n = {vxn:.6f} Ha, E from trace {E_tr:.6f} Ha')

# unequal occupations: Hermiticity of lambda_ji = f_i h_ji becomes a real condition
fu = np.array([2.0, 1.0])
hu = dag(C) @ fock(C, fu) @ C
lam = hu * fu
slope = (energy(C @ expm(t * A), fu) - energy(C @ expm(-t * A), fu)) / (2 * t)
pred = -np.trace(A @ (lam - dag(lam)))
assert abs(slope - pred) < 1e-6 and abs(slope) > 1e-2
rot = lambda p: expm(np.array([[0, -p[0] + 1j * p[1]], [p[0] + 1j * p[1], 0]]))
ru = minimize(lambda p: energy(C @ rot(p), fu), [0.0, 0.0], jac='3-point', method='BFGS',
              options={'gtol': 1e-6})
Cu = C @ rot(ru.x)
h12 = abs((dag(Cu) @ fock(Cu, fu) @ Cu)[0, 1])
assert h12 < 1e-4 and abs(hu[0, 1]) > 0.05
print(f'f = (2,1): rotation slope {slope:.6f}, formula {pred.real:.6f} Ha')
print(f'f = (2,1): |h_12| {abs(hu[0,1]):.4f} Ha before, {h12:.0e} Ha after minimizing')

# filling rule: imaginary admixture of an empty orbital; tolerance covers the n^(4/3)
# curvature at low-density grid points in a one-sided difference
def admix_slope(Cocc, empty, q=1e-7):
    Cn = Cocc.astype(complex)
    Cn[:, 1] = np.sqrt(1 - q) * Cocc[:, 1] + 1j * np.sqrt(q) * empty
    return (energy(Cn) - energy(Cocc)) / q

eg, vg = eigh(F, S)
assert np.abs(eg[:M] - ev).max() < 5e-6 and abs(energy(vg[:, :M]) - E) < 1e-9
sg = admix_slope(vg[:, :M], vg[:, M])
assert abs(sg - 2 * (eg[2] - eg[1])) < 1e-3 and sg > 0
print(f'ground state: lowest empty level {eg[2]:.6f} Ha = {eg[2]*EV:.3f} eV')
print(f'ground state: dE/ds {sg:.4f}, 2(eps_a - eps_i) {2*(eg[2]-eg[1]):.4f} Ha')
px = np.array(['px' in lab for lab in mol.ao_labels()])
mask = np.stack([~px, px], axis=1).astype(float)
Xs = np.zeros((nb, M))
Xs[:, 0] = Sh @ core[:, 0]
Xs[np.argmax(px), 1] = 1.0
Xs = descend(orth(Xs * mask), mask)
assert np.abs(residual(Xs)).max() < 1e-7      # stationary without the symmetry mask
Cs = Sih @ Xs
Fs = fock(Cs)
es, vs = eigh(Fs, S)
eo = np.diag(Cs.T @ Fs @ Cs)
assert np.abs(Fs @ Cs - S @ Cs * eo).max() < 1e-6 and np.abs(Cs.T @ S @ vs[:, 1]).max() < 1e-6
ss = admix_slope(Cs, vs[:, 1])
assert abs(ss - 2 * (es[1] - eo[1])) < 1e-3 and ss < -1e-2 and energy(Cs) > E + 1e-2
print(f'pi filling: E = {energy(Cs):.6f} Ha, above minimum by {energy(Cs)-E:.6f} Ha')
print(f'pi filling: occupied {eo[0]:.6f}, {eo[1]:.6f} Ha, lowest empty {es[1]:.6f} Ha')
print(f'pi filling: dE/ds {ss:.4f}, 2(eps_a - eps_i) {2*(es[1]-eo[1]):.4f} Ha')
print('every check passed')
```

Running it gives:

```
LiH, LDA (Slater, VWN5), 6-31G, R = 3.0 bohr
basis functions 11, grid points 16185, M = 2
variation kinetic: finite diff -19.553706, formula -19.553706 Ha
variation external: finite diff 46.827722, formula 46.827722 Ha
variation Hartree: finite diff -23.467534, formula -23.467534 Ha
variation xc: finite diff 4.725271, formula 4.725271 Ha
start: E = -7.027972 Ha, max residual 0.312 Ha
minimum: E = -7.910200 Ha = -215.248 eV, residual 1e-08 Ha
reference SCF: E = -7.910200 Ha
electrons on grid 4.00000
T_s = 7.965982 Ha
E_ext = -20.392674 Ha
E_H = 5.569922 Ha
E_xc = -2.053430 Ha
E_nn = 1.000000 Ha
fitted eps_11 = -1.225391 +0.000000 i Ha
fitted eps_22 = -0.765324 -0.000000 i Ha
fitted eps_12 = 0.546308 -0.583751 i Ha
fitted eps_21 = 0.546308 +0.583751 i Ha
max |eps - eps^+| of fit 5e-09 Ha
real multipliers -2.450782, -1.530648, 2.185231, -2.335003 Ha
quadrature <1|t|2> = -1.447+0.871j, <2|t|1> = -1.447-0.871j Ha
energy change: unitary 9e-15 Ha, shear 0.2 0.3828 Ha
|eps_21| = 0.799511 Ha, alpha = 0.81852 rad, theta = 0.64532 rad
cos theta = 0.79891, sin theta = 0.60146
mean -0.995358, half-difference 0.230034, root 0.831945 Ha
eps_1 = -1.827303 Ha = -49.723 eV, SCF -1.827303 Ha
eps_2 = -0.163412 Ha = -4.447 eV, SCF -0.163412 Ha
refit at rotated orbitals: |off-diagonal| 2e-09 Ha
orbital kinetic before 2.076010, 1.906981, sum 3.982991 Ha
orbital kinetic after 3.576557, 0.406435, sum 3.982991 Ha
2 Tr eps = -3.981430 Ha, int v_xc n = -2.694582 Ha, E from trace -7.910200 Ha
f = (2,1): rotation slope 3.341363, formula 3.341363 Ha
f = (2,1): |h_12| 1.0098 Ha before, 7e-07 Ha after minimizing
ground state: lowest empty level -0.050505 Ha = -1.374 eV
ground state: dE/ds 0.2258, 2(eps_a - eps_i) 0.2258 Ha
pi filling: E = -7.322406 Ha, above minimum by 0.587794 Ha
pi filling: occupied -1.936465, -0.064234 Ha, lowest empty -0.478703 Ha
pi filling: dE/ds -0.8289, 2(eps_a - eps_i) -0.8289 Ha
every check passed
```
